# How a Glass Cage Shifts a Trapped Diatomic's Stretching Frequency: verification in Python

```python
"""Frequency shift of a diatomic molecule held in a rigid glass cage.

Result under test, for the 0 -> 1 vibrational transition:
    energy shift = (s/2) * (U2 - (g/k)*U1),   s = hbar/(mu*omega)
x     : bond length minus its free equilibrium value
k, g  : second and third derivatives of the free bond potential at x = 0
U1,U2 : first and second derivatives of the cage energy at x = 0
mu    : reduced mass; omega = sqrt(k/mu)
The result is first order in the cage and leading order in s.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq
from pyscf import gto, scf

EV_TO_CM = const.e / (const.h * const.c * 100)
KT = const.k * 300 / const.e
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9

# Rough O2-like bond and rough silica-void parameters
depth, a, r_e = 5.2, 26.5, 0.121
mass_atom = 15.995
cage_radius, eps, sigma = 0.35, 0.006, 0.30


def hbar2_over_mu(mu_u):
    return const.hbar**2 / (mu_u * const.atomic_mass) / const.e * 1e18


def morse(x):
    return depth * (1 - np.exp(-a * x))**2


# Derivatives of the Morse potential from its definition
xs, ds, a_s = sp.symbols("x D a", positive=True)
morse_symbol = ds * (1 - sp.exp(-a_s * xs))**2
k_symbol = sp.diff(morse_symbol, xs, 2).subs(xs, 0)
g_symbol = sp.diff(morse_symbol, xs, 3).subs(xs, 0)
assert sp.simplify(g_symbol / k_symbol + 3 * a_s) == 0
k = float(k_symbol.subs({ds: depth, a_s: a}))
g = float(g_symbol.subs({ds: depth, a_s: a}))

# Sinc-grid solution of the one-dimensional vibrational problem
x_grid = np.linspace(-0.04, 0.05, 241)
dx = x_grid[1] - x_grid[0]
index = np.arange(len(x_grid))
difference = index[:, None] - index[None, :]
safe = np.where(difference == 0, 1, difference)
kinetic_shape = np.where(difference == 0, np.pi**2 / 3,
                         2.0 * (-1.0)**np.abs(difference) / safe**2)


def solve(potential, mu_u):
    kinetic = hbar2_over_mu(mu_u) / (2 * dx**2) * kinetic_shape
    energy, states = np.linalg.eigh(kinetic + np.diag(potential))
    return energy, states


def gap(potential, mu_u):
    energy = solve(potential, mu_u)[0]
    return energy[1] - energy[0]


def average_change(potential, mu_u, observable):
    states = solve(potential, mu_u)[1]
    return np.sum((states[:, 1]**2 - states[:, 0]**2) * observable)


# UHF estimate of the mean O2 polarizability from the dipole induced by a
# weak field. It omits electron correlation, which can change even the sign
# of gamma, so gamma is a model input and not an established O2 property.
def induced_polarizability(bond_nm, direction, field=0.002):
    half = bond_nm / BOHR_NM / 2
    mol = gto.M(atom=[["O", (0, 0, -half)], ["O", (0, 0, half)]],
                unit="Bohr", basis="aug-cc-pvdz", spin=2, verbose=0)
    position = mol.intor("int1e_r")[direction]
    mean_field = scf.UHF(mol)
    core = mean_field.get_hcore() + field * position
    mean_field.get_hcore = lambda *args: core
    mean_field.conv_tol = 1e-10
    mean_field.max_cycle = 100
    mean_field.kernel()
    assert mean_field.converged
    density = np.sum(mean_field.make_rdm1(), axis=0)
    return -np.einsum("ij,ji", density, position) / field


bond_step = 0.004
alpha = []
for bond in (r_e - bond_step, r_e + bond_step):
    parallel = induced_polarizability(bond, 2)
    across = induced_polarizability(bond, 0)
    alpha.append((parallel + 2 * across) / 3)
stronger_field = induced_polarizability(r_e + bond_step, 2, 0.004)
assert abs(stronger_field / parallel - 1) < 0.02
alpha_mean = np.mean(alpha)
gamma = (alpha[1] - alpha[0]) / (2 * bond_step * alpha_mean)
assert gamma > 0

# Twelve cage sites and their atom-atom energies
golden = (1 + np.sqrt(5)) / 2
directions = []
for one in (-1, 1):
    for two in (-golden, golden):
        directions += [(0, one, two), (one, two, 0), (two, 0, one)]
directions = np.array(directions) / np.sqrt(1 + golden**2)
face_axis = np.ones(3) / np.sqrt(3)
edge_axis = np.array([0.0, 0.0, 1.0])
vertex_axis = directions[0]


def cage_energy(r, axis=face_axis, centre=0.0, radius=cage_radius,
                growth=gamma):
    r = np.asarray(r, dtype=float)
    repulsion, attraction = 0.0, 0.0
    for sign in (-1, 1):
        atom = centre + sign * axis * r[..., None] / 2
        d2 = np.sum((atom[..., None, :] - radius * directions)**2, axis=-1)
        s6 = (sigma**2 / d2)**3
        repulsion = repulsion + 4 * eps * np.sum(s6**2, axis=-1)
        attraction = attraction + 4 * eps * np.sum(s6, axis=-1)
    return repulsion - (1 + growth * (r - r_e)) * attraction


def cage_derivatives(step=2e-4, **options):
    low = cage_energy(r_e - step, **options)
    mid = cage_energy(r_e, **options)
    high = cage_energy(r_e + step, **options)
    return (high - low) / (2 * step), (high - 2 * mid + low) / step**2


mu = mass_atom / 2
s = np.sqrt(hbar2_over_mu(mu) / k)
omega_energy = k * s


def formula_shift(U1, U2, amplitude2=s):
    return amplitude2 / 2 * (U2 - g / k * U1)


U1, U2 = cage_derivatives()
direct = s / 2 * U2
linear = -s / 2 * g / k * U1
predicted = formula_shift(U1, U2)
scale = abs(direct) + abs(linear)
cage_grid = cage_energy(r_e + x_grid)
free_potential = morse(x_grid)
free_gap = gap(free_potential, mu)


def full_shift(strength):
    return gap(free_potential + strength * cage_grid, mu) - free_gap


full = full_shift(1.0)
slope = (full_shift(0.02) - full_shift(-0.02)) / 0.04
assert abs(full - predicted) < 0.06 * scale
assert abs(slope - predicted) < 0.06 * scale
nonlinear = full - slope
nonlinear_half = full_shift(0.5) - 0.5 * slope
assert 3 < nonlinear / nonlinear_half < 5

# Each coefficient approaches its predicted value as amplitude shrinks
coefficient_errors = []
for observable, target_factor in ((x_grid, -g / (2 * k)),
                                  (x_grid**2 / 2, 0.5)):
    errors = []
    for factor in (1, 100):
        target = target_factor * s / np.sqrt(factor)
        actual = average_change(free_potential, mu * factor, observable)
        errors.append(actual / target - 1)
    assert abs(errors[1]) < 0.02
    assert 8 < errors[0] / errors[1] < 13
    coefficient_errors.append(errors[0])

# A different cubic bond, with two different quartic constants
other_g = -50 * k
for other_h in (4000 * k, 6000 * k):
    other_bond = (k * x_grid**2 / 2 + other_g * x_grid**3 / 6
                  + other_h * x_grid**4 / 24)
    actual = average_change(other_bond, 100 * mu, x_grid)
    target = -other_g * (s / 10) / (2 * k)
    assert abs(actual / target - 1) < 0.03

# Independent road: find the moved minimum and its local frequency
def local_frequency(strength, step=1e-4):
    def total(x):
        return morse(x) + strength * cage_energy(r_e + x)

    def derivative(x):
        return (total(x + step) - total(x - step)) / (2 * step)

    minimum = brentq(derivative, -0.005, 0.005, xtol=1e-14)
    curvature = (total(minimum + step) - 2 * total(minimum)
                 + total(minimum - step)) / step**2
    return np.sqrt(hbar2_over_mu(mu) * curvature), minimum


plus, x_plus = local_frequency(0.1)
minus, x_minus = local_frequency(-0.1)
assert abs((plus - minus) / 0.2 - predicted) < 0.003 * scale
assert abs((x_plus - x_minus) / 0.2 + U1 / k) < 0.003 * abs(U1 / k) + 1e-8

# A force alone cannot change a harmonic frequency
harmonic = k * x_grid**2 / 2
harmonic_change = gap(harmonic + U1 * x_grid, mu) - gap(harmonic, mu)
assert abs(harmonic_change) < 1e-5 * scale

# Heavier oxygen, with the same electronic potential and cage
mu_heavy = 17.999 / 2
heavy_full = (gap(free_potential + cage_grid, mu_heavy)
              - gap(free_potential, mu_heavy))
assert abs(heavy_full - full * np.sqrt(mu / mu_heavy)) < 0.01 * scale

# Slow motion: classical average over molecular centre and orientation
rng = np.random.default_rng(12)
samples = 100000
centres = rng.uniform(-0.08, 0.08, (samples, 3))
axes = rng.normal(size=(samples, 3))
axes /= np.linalg.norm(axes, axis=1)[:, None]
thermal_energy = cage_energy(r_e, axis=axes, centre=centres)
weights = np.exp(-(thermal_energy - thermal_energy.min()) / KT)
weights /= weights.sum()
sample_shift = formula_shift(*cage_derivatives(axis=axes, centre=centres))
thermal_mean = np.sum(weights * sample_shift)
thermal_spread = np.sqrt(np.sum(weights * (sample_shift - thermal_mean)**2))
thermal_error = np.sqrt(np.sum(weights**2
                               * (sample_shift - thermal_mean)**2))
step = 2e-4
centre_stiffness = (cage_energy(r_e, centre=step * face_axis)
                    - 2 * cage_energy(r_e)
                    + cage_energy(r_e, centre=-step * face_axis)) / step**2
assert centre_stiffness > 0
rattle = np.sqrt(centre_stiffness * hbar2_over_mu(2 * mass_atom))
assert rattle < 0.2 * omega_energy

# Rotational stretching and thermal occupation of the upper level
states = solve(free_potential, mu)[1]
rotation = [hbar2_over_mu(mu) / 2 * np.sum(states[:, n]**2
            / (r_e + x_grid)**2) for n in (0, 1)]
rotation_shift = KT * (rotation[1] / rotation[0] - 1)
occupation = np.exp(-free_gap / KT)


def show(label, value, unit, digits=5):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Morse depth D", depth, "eV")
show("Morse range constant a", a, "nm^-1")
show("Free bond length", r_e, "nm")
show("Oxygen atomic mass", mass_atom, "u")
show("Bond force constant k", k, "eV/nm^2")
show("Cubic constant g", g, "eV/nm^3")
show("Harmonic wavenumber", omega_energy * EV_TO_CM, "cm^-1", 6)
show("Free 0-1 wavenumber", free_gap * EV_TO_CM, "cm^-1", 6)
show("Squared amplitude scale s", s, "nm^2")
show("Cage radius", cage_radius, "nm")
show("Site well depth", eps * 1000, "meV")
show("Site diameter sigma", sigma, "nm")
show("UHF mean polarizability", alpha_mean, "atomic units")
show("Attraction growth gamma", gamma, "nm^-1")
show("Cage energy at r_e", cage_energy(r_e) * 1000, "meV")
show("Cage derivative U1", U1, "eV/nm")
show("Cage curvature U2", U2, "eV/nm^2")
show("Bond displacement -U1/k", -U1 / k, "nm")
show("Direct curvature contribution", direct * EV_TO_CM, "cm^-1")
show("Force-cubic contribution", linear * EV_TO_CM, "cm^-1")
show("Predicted shift", predicted * EV_TO_CM, "cm^-1")
show("Predicted shift in energy", predicted * 1000, "meV")
show("Full 1D numerical shift", full * EV_TO_CM, "cm^-1")
show("Full minus predicted", (full - predicted) * EV_TO_CM, "cm^-1")
show("Part nonlinear in cage", nonlinear * EV_TO_CM, "cm^-1")
show("Linear coefficient excess", coefficient_errors[0] * 100, "%")
show("Quadratic coefficient excess", coefficient_errors[1] * 100, "%")
show("Full shift for oxygen-18", heavy_full * EV_TO_CM, "cm^-1")
fixed_U1, fixed_U2 = cage_derivatives(growth=0.0)
show("U1 with gamma = 0", fixed_U1, "eV/nm")
show("U2 with gamma = 0", fixed_U2, "eV/nm^2")
show("Shift with gamma = 0",
     formula_shift(fixed_U1, fixed_U2) * EV_TO_CM, "cm^-1")
for name, axis in (("edge", edge_axis), ("vertex", vertex_axis)):
    show(f"Cage energy, {name} axis", cage_energy(r_e, axis) * 1000, "meV")
    show(f"Shift, {name} axis",
         formula_shift(*cage_derivatives(axis=axis)) * EV_TO_CM, "cm^-1")
for radius in (0.34, 0.36):
    show(f"Shift at cage radius {radius:.2f} nm",
         formula_shift(*cage_derivatives(radius=radius)) * EV_TO_CM, "cm^-1")
show("Centre rattling wavenumber", rattle * EV_TO_CM, "cm^-1", 4)
show("Thermal mean of predicted shift at 300 K", thermal_mean * EV_TO_CM, "cm^-1", 4)
show("Thermal sampling error", thermal_error * EV_TO_CM, "cm^-1", 2)
show("Thermal shift spread", thermal_spread * EV_TO_CM, "cm^-1", 3)
show("Rotational stretching at 300 K", rotation_shift * EV_TO_CM,
     "cm^-1", 3)
show("Upper/lower occupation at 300 K", occupation, "(ratio)", 3)
print("all good")
```

Printed output:

```
Morse depth D: 5.2 eV
Morse range constant a: 26.5 nm^-1
Free bond length: 0.121 nm
Oxygen atomic mass: 15.995 u
Bond force constant k: 7303.4 eV/nm^2
Cubic constant g: -5.8062e+05 eV/nm^3
Harmonic wavenumber: 1575.85 cm^-1
Free 0-1 wavenumber: 1546.25 cm^-1
Squared amplitude scale s: 2.6752e-05 nm^2
Cage radius: 0.35 nm
Site well depth: 6 meV
Site diameter sigma: 0.3 nm
UHF mean polarizability: 10.761 atomic units
Attraction growth gamma: 16.773 nm^-1
Cage energy at r_e: -97.489 meV
Cage derivative U1: -3.511 eV/nm
Cage curvature U2: -4.35 eV/nm^2
Bond displacement -U1/k: 0.00048073 nm
Direct curvature contribution: -0.4693 cm^-1
Force-cubic contribution: -30.113 cm^-1
Predicted shift: -30.582 cm^-1
Predicted shift in energy: -3.7917 meV
Full 1D numerical shift: -31.816 cm^-1
Full minus predicted: -1.2336 cm^-1
Part nonlinear in cage: -0.49539 cm^-1
Linear coefficient excess: 2.243 %
Quadratic coefficient excess: 11.182 %
Full shift for oxygen-18: -29.95 cm^-1
U1 with gamma = 0: 0.94053 eV/nm
U2 with gamma = 0: 17.72 eV/nm^2
Shift with gamma = 0: 9.9785 cm^-1
Cage energy, edge axis: -96.9 meV
Shift, edge axis: -30.18 cm^-1
Cage energy, vertex axis: -93.632 meV
Shift, vertex axis: -27.882 cm^-1
Shift at cage radius 0.34 nm: -31.71 cm^-1
Shift at cage radius 0.36 nm: -28.183 cm^-1
Centre rattling wavenumber: 77.62 cm^-1
Thermal mean of predicted shift at 300 K: -27.15 cm^-1
Thermal sampling error: 0.023 cm^-1
Thermal shift spread: 3.42 cm^-1
Rotational stretching at 300 K: -2.55 cm^-1
Upper/lower occupation at 300 K: 0.000602 (ratio)
all good
```
